# Why a defective subpopulation gives a plateau and competing Weibull modes do not: a program that tests the result

```python
"""
Result under test: a defect mode present in only a fraction p of devices has a
bounded cumulative hazard, -ln(1-p), and gives a plateau in the failed fraction
F when the time scales are well separated. Two independent Weibull modes present in
EVERY device add unbounded cumulative hazards: the Weibull-plot slope never falls below the
smaller shape parameter and only rises (a knee, no plateau).
Symbols: H = -ln(1-F) cumulative hazard; slope = d ln H / d ln t;
eta = Weibull scale time (s); beta = Weibull shape; suffix e = early (defect),
i = intrinsic; lam = -ln(1-p); eps = tolerance that defines the plateau window.
Example: 7 nm thermal SiO2 stressed at 10 MV/cm. The intrinsic values are rough;
the defect values (p, beta_e, eta_e) and eta_1 are chosen for illustration.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

p, beta_e, eta_e, beta_i, eta_i = 0.02, 1.5, 10.0, 5.0, 1.0e4
eta_1 = 6.0e4            # scale of the shallow mode in the knee example
area, thickness, field = 0.02, 7.0, 10.0      # cm2, nm, MV/cm
eps = 0.01
lam = -np.log1p(-p)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def weibull_H(t, eta, beta):
    return (t / eta) ** beta


def mixture_H(t, frac=p, ee=eta_e, ei=eta_i):
    early_cdf = -np.expm1(-weibull_H(t, ee, beta_e))
    return -np.log1p(-frac * early_cdf) + weibull_H(t, ei, beta_i)


def defective_share(t, frac=p, ee=eta_e):
    surv = np.exp(-weibull_H(t, ee, beta_e))
    return frac * surv / (1 - frac * (1 - surv))


def mixture_slope(t, frac=p, ee=eta_e, ei=eta_i):
    t_hazard_e = beta_e * weibull_H(t, ee, beta_e)
    top = defective_share(t, frac, ee) * t_hazard_e
    top = top + beta_i * weibull_H(t, ei, beta_i)
    return top / mixture_H(t, frac, ee, ei)


def competing_H(t, e1=eta_1, e2=eta_i):
    return weibull_H(t, e1, beta_e) + weibull_H(t, e2, beta_i)


def competing_slope(t, e1=eta_1, e2=eta_i):
    w1 = weibull_H(t, e1, beta_e) / competing_H(t, e1, e2)
    return w1 * beta_e + (1 - w1) * beta_i


def numeric_slope(H, t, h=1e-3):
    return (np.log(H(t * np.exp(h))) - np.log(H(t * np.exp(-h)))) / (2 * h)


def failed(H):
    return -np.expm1(-H)


# Plateau window: closed forms against root finding
t_a = eta_e * np.log(1 / eps) ** (1 / beta_e)
t_b = eta_i * (eps * lam) ** (1 / beta_i)
root_a = brentq(lambda t: failed(weibull_H(t, eta_e, beta_e)) - 1 + eps, 1, 1e3)
root_b = brentq(lambda t: weibull_H(t, eta_i, beta_i) / lam - eps, 1, 1e5)
assert abs(root_a / t_a - 1) < 1e-8 and abs(root_b / t_b - 1) < 1e-8
assert t_a < t_b

# Slope formulas against finite differences of the cumulative hazard
grid = np.logspace(-1, 5, 2401)
assert np.max(np.abs(mixture_slope(grid) - numeric_slope(mixture_H, grid))) < 1e-4
assert np.max(np.abs(competing_slope(grid)
                     - numeric_slope(competing_H, grid))) < 1e-4
window = np.geomspace(t_a, t_b, 2001)
max_window_slope = mixture_slope(window).max()
slope_bound = eps * (beta_e * np.log(1 / eps) / (1 - p)
                     + beta_i * lam / p) / (1 - eps)
assert max_window_slope <= slope_bound
min_mix_slope = mixture_slope(grid).min()
min_comp_slope = numeric_slope(competing_H, grid).min()
assert min_mix_slope < 0.01 and min_comp_slope > beta_e - 1e-6

# Curvature of the two-mode curve against a second difference
h = 1e-2
log_H = lambda t: np.log(competing_H(t))
second = (log_H(grid * np.exp(h)) - 2 * log_H(grid)
          + log_H(grid * np.exp(-h))) / h**2
w1 = weibull_H(grid, eta_1, beta_e) / competing_H(grid)
assert np.max(np.abs(second - w1 * (1 - w1) * (beta_i - beta_e) ** 2)) < 2e-3

# Knee of the two-mode curve
t_x = np.exp((beta_i * np.log(eta_i) - beta_e * np.log(eta_1))
             / (beta_i - beta_e))
H_x = (eta_i / eta_1) ** (beta_e * beta_i / (beta_i - beta_e))
root_x = brentq(lambda t: np.log(weibull_H(t, eta_1, beta_e)
                                 / weibull_H(t, eta_i, beta_i)), 1, 1e6)
assert abs(root_x / t_x - 1) < 1e-8
assert abs(weibull_H(root_x, eta_i, beta_i) / H_x - 1) < 1e-7

# Growth of H across the window: nearly none against a guaranteed minimum
growth_mix = mixture_H(t_b) / mixture_H(t_a)
growth_comp = competing_H(t_b) / competing_H(t_a)
growth_floor = (t_b / t_a) ** beta_e
assert growth_mix < 1.03 and growth_comp >= growth_floor

# Device-by-device simulation, independent of the population formulas
rng = np.random.default_rng(7)
n_sim = 2_000_000
life_e = eta_e * rng.weibull(beta_e, n_sim)
life_i = eta_i * rng.weibull(beta_i, n_sim)
defective = rng.random(n_sim) < p
life_mix = np.where(defective, np.minimum(life_e, life_i), life_i)
life_all = np.minimum(life_e, life_i)         # same early mode in every device
life_knee = np.minimum(eta_1 * rng.weibull(beta_e, n_sim), life_i)


def agrees(measured, expected, count):
    return abs(measured - expected) < 5 * np.sqrt(expected * (1 - expected) / count)


for t in (5.0, t_a, 200.0, t_b, 8000.0):
    assert agrees(np.mean(life_mix <= t), failed(mixture_H(t)), n_sim)
for t in (t_x / 5, t_x, 2 * t_x):
    assert agrees(np.mean(life_knee <= t), failed(competing_H(t)), n_sim)
alive = life_mix > 10.0
sim_share = defective[alive].mean()
assert agrees(sim_share, defective_share(10.0), alive.sum())
sim_plateau = np.mean(life_mix <= 200.0)
sim_all = np.mean(life_all <= 200.0)
assert sim_all > 0.999
large = life_mix.reshape(-1, 10).min(axis=1)  # devices of ten times the area
plateau_large = 1 - (1 - p) ** 10
assert agrees(np.mean(large <= 200.0), plateau_large, large.size)

# Competing mode matched to the same H in the limit t << eta_e
eta_match = eta_e * p ** (-1 / beta_e)
early_ratio = competing_H(0.01, eta_match) / mixture_H(0.01)
assert abs(early_ratio - 1) < 1e-3

# Separation needed, and cases in which the plateau is lost
ratio_needed = lambda f: (np.log(1 / eps) ** (1 / beta_e)
                          * (-eps * np.log1p(-f)) ** (-1 / beta_i))
slope_close = mixture_slope(grid, p, eta_i / 2).min()
slope_ten = mixture_slope(grid, p, eta_i / 10).min()
slope_ten_rare = mixture_slope(grid, 1e-4, eta_i / 10).min()
assert slope_close > 1.0 and slope_ten < slope_ten_rare

# Neglected: spread of defect severity, described as local oxide thinning
# (weak spot given the life scale of the whole capacitor, without area scaling)
gamma = 3.0                                   # rough, -d ln(life)/dE, cm/MV
voltage = field * thickness / 10              # V
local_field = field + np.log(eta_i / eta_e) / gamma
thinning = thickness - 10 * voltage / local_field


def severity_spread(sd):
    d = np.linspace(max(0, thinning - 5 * sd), thinning + 5 * sd, 1201)
    d = d[d < thickness - 1.5]
    weight = np.exp(-0.5 * ((d - thinning) / sd) ** 2)
    weight /= weight.sum()
    eta_d = eta_i * np.exp(-gamma * (10 * voltage / (thickness - d) - field))

    def H(t):
        t = np.atleast_1d(t)
        cdf = failed(weibull_H(t[:, None], eta_d, beta_e)) @ weight
        return -np.log1p(-p * cdf) + weibull_H(t, eta_i, beta_i)
    times = np.geomspace(10, 1e4, 401)
    return numeric_slope(H, times).min(), (H(t_b) / H(t_a))[0]


slope_s3, growth_s3 = severity_spread(0.3)
slope_s6, growth_s6 = severity_spread(0.6)
assert min_mix_slope < slope_s3 < slope_s6 < beta_e

# Neglected: 1 percent thickness variation between devices
# (field change linearised in thickness, so the results are approximate)
sd_log_life = gamma * field * 0.01
z = np.linspace(-6, 6, 241)
wz = np.exp(-z**2 / 2)
wz /= wz.sum()
scale = np.exp(sd_log_life * z)
t_b_spread = brentq(lambda t: np.log(-np.log1p(
    -np.sum(wz * failed(weibull_H(t / scale, eta_i, beta_i)))) / (eps * lam)),
    100, 1e4)
times = np.geomspace(10, 3e4, 1601)
F_spread = failed(competing_H(times[:, None] / scale)) @ wz
slopes = np.gradient(np.log(-np.log1p(-F_spread)), np.log(times))
kept = slopes[(F_spread > 1e-5) & (F_spread < 0.9)]
assert kept.min() > 1.4

# Neglected: several defects per device; defectives lacking the intrinsic mode
cdf_e = failed(weibull_H(grid, eta_e, beta_e))
poisson_error = np.max(np.abs(lam * cdf_e / -np.log1p(-p * cdf_e) - 1))
no_intrinsic = np.max(p * (1 - cdf_e) * failed(weibull_H(grid, eta_i, beta_i)))

# Neglected: Fowler-Nordheim current and the voltage lost in 100 ohm
# (order of magnitude only: exponentially sensitive to the assumed barrier, 3.1 eV,
# and oxide mass, 0.42 electron masses)
q, m_ox, E_si = const.e, 0.42 * const.m_e, field * 1e8
barrier = 3.1 * q
exponent = 4 * np.sqrt(2 * m_ox) * barrier**1.5 / (3 * const.hbar * q * E_si)
x_exit = barrier / (q * E_si)
wkb = 2 * np.sqrt(2 * m_ox * barrier) / const.hbar * x_exit * quad(
    lambda y: np.sqrt(1 - y), 0, 1)[0]
assert abs(wkb / exponent - 1) < 1e-6
current = (q**3 * const.m_e * E_si**2 / (8 * np.pi * const.h * m_ox * barrier)
           * np.exp(-exponent) * 1e-4)        # A/cm2
drop = 100 * current * area                   # V
life_shift = np.expm1(gamma * field * drop / voltage)

show("defective fraction p", p)
show("early mode beta_e", beta_e)
show("early mode eta_e", eta_e, "s")
show("intrinsic beta_i", beta_i)
show("intrinsic eta_i", eta_i, "s", ".0f")
show("oxide thickness", thickness, "nm")
show("oxide field", field, "MV/cm")
show("capacitor area", area, "cm2")
show("cumulative hazard ceiling lambda", lam, "", ".5f")
show("defect density lambda/area", lam / area, "cm^-2")
show("tolerance eps", eps)
show("window start t_a", t_a, "s")
show("window end t_b", t_b, "s")
show("F at t_a", failed(mixture_H(t_a)), "", ".5f")
show("F at t_b", failed(mixture_H(t_b)), "", ".5f")
show("largest slope in window", max_window_slope)
show("bound on slope in window", slope_bound)
show("smallest slope, subpopulation", min_mix_slope, "", ".1e")
show("defective share of survivors, 10 s", defective_share(10.0), "", ".5f")
show("same, simulated", sim_share, "", ".5f")
for t in (5.0, 30.0):
    h_e = beta_e * weibull_H(t, eta_e, beta_e) / t
    show(f"hazard of a defective device, {t:.0f} s", h_e, "1/s")
    show(f"population defect hazard, {t:.0f} s", defective_share(t) * h_e, "1/s")
show("simulated F at 200 s, p = 0.02", sim_plateau, "", ".5f")
show("simulated F at 200 s, mode in all", sim_all, "", ".5f")
show("plateau for ten times the area", plateau_large)
show("knee example eta_1", eta_1, "s", ".0f")
show("knee time t_x", t_x, "s")
show("cumulative hazard of each mode at knee", H_x)
show("F at knee", failed(competing_H(t_x)))
for factor in (0.1, 1.0, 3.0):
    show(f"two-mode slope at {factor:g} t_x", competing_slope(factor * t_x))
show("H(t_b)/H(t_a), subpopulation", growth_mix)
show("H(t_b)/H(t_a), two modes", growth_comp)
show("guaranteed minimum, two modes", growth_floor)
show("matched competing eta_1", eta_match, "s")
show("matched competing F at 200 s", failed(competing_H(200.0, eta_match)))
show("eta ratio needed, p = 0.02", ratio_needed(p))
show("eta ratio needed, p = 0.0001", ratio_needed(1e-4))
show("min slope, eta ratio 2, p = 0.02", slope_close)
show("min slope, eta ratio 10, p = 0.02", slope_ten)
show("min slope, eta ratio 10, p = 0.0001", slope_ten_rare)
show("field factor gamma (rough)", gamma, "cm/MV")
show("equivalent thinning; local field", thinning, f"nm; {local_field:.2f} MV/cm")
show("thinning sd 0.3 nm: min slope", slope_s3, f"; H growth {growth_s3:.3f}")
show("thinning sd 0.6 nm: min slope", slope_s6, f"; H growth {growth_s6:.3f}")
show("t_b with 1% thickness sd", t_b_spread, "s")
show("two modes, 1% sd: min slope", kept.min(), f"; at F=0.9 {kept[-1]:.3f}")
show("two modes, 1% sd: max slope", kept.max())
show("multiple defects, change of H_d", 100 * poisson_error, "%", ".2f")
show("defectives without intrinsic mode, dF", no_intrinsic, "", ".1e")
show("chance of no defective in 100", (1 - p) ** 100)
show("plateau height sd, 1000 devices", 100 * np.sqrt((1 - p) / (1000 * p)), "%")
show("tunnel current", current, f"A/cm2; to eta_i {current * eta_i:.3g} C/cm2")
show("drop in 100 ohm", 1e3 * drop, f"mV; life change {100 * life_shift:.2g} %")
print("verified")
```

Output:

```
defective fraction p: 0.02
early mode beta_e: 1.5
early mode eta_e: 10 s
intrinsic beta_i: 5
intrinsic eta_i: 10000 s
oxide thickness: 7 nm
oxide field: 10 MV/cm
capacitor area: 0.02 cm2
cumulative hazard ceiling lambda: 0.02020
defect density lambda/area: 1.01 cm^-2
tolerance eps: 0.01
window start t_a: 27.68 s
window end t_b: 1824 s
F at t_a: 0.01980
F at t_b: 0.02020
largest slope in window: 0.07048
bound on slope in window: 0.1222
smallest slope, subpopulation: 1.1e-08
defective share of survivors, 10 s: 0.00745
same, simulated: 0.00740
hazard of a defective device, 5 s: 0.1061 1/s
population defect hazard, 5 s: 0.001498 1/s
hazard of a defective device, 30 s: 0.2598 1/s
population defect hazard, 30 s: 2.936e-05 1/s
simulated F at 200 s, p = 0.02: 0.02000
simulated F at 200 s, mode in all: 1.00000
plateau for ten times the area: 0.1829
knee example eta_1: 60000 s
knee time t_x: 4640 s
cumulative hazard of each mode at knee: 0.0215
F at knee: 0.0421
two-mode slope at 0.1 t_x: 1.501
two-mode slope at 1 t_x: 3.25
two-mode slope at 3 t_x: 4.927
H(t_b)/H(t_a), subpopulation: 1.02
H(t_b)/H(t_a), two modes: 555.4
guaranteed minimum, two modes: 535
matched competing eta_1: 135.7 s
matched competing F at 200 s: 0.8328
eta ratio needed, p = 0.02: 15.17
eta ratio needed, p = 0.0001: 43.87
min slope, eta ratio 2, p = 0.02: 1.454
min slope, eta ratio 10, p = 0.02: 0.3195
min slope, eta ratio 10, p = 0.0001: 1.246
field factor gamma (rough): 3 cm/MV
equivalent thinning; local field: 1.31 nm; 12.30 MV/cm
thinning sd 0.3 nm: min slope: 0.009361 ; H growth 1.345
thinning sd 0.6 nm: min slope: 0.05268 ; H growth 1.494
t_b with 1% thickness sd: 1457 s
two modes, 1% sd: min slope: 1.5 ; at F=0.9 2.122
two modes, 1% sd: max slope: 3.568
multiple defects, change of H_d: 1.01 %
defectives without intrinsic mode, dF: 3.9e-17
chance of no defective in 100: 0.1326
plateau height sd, 1000 devices: 22.14 %
tunnel current: 0.003798 A/cm2; to eta_i 38 C/cm2
drop in 100 ohm: 7.597 mV; life change 3.3 %
verified
```
